Why freezing the 4s and 4p core can shift molybdenum energy differences

In second-order Møller–Plesset theory (MP2) with a modest basis, freezing the 4s and 4p orbitals of molybdenum changes the energy needed to flatten a pyramidal MoO₃ molecule by 5.4 kJ/mol, or 56 meV. The frozen calculation gives 53.5 kJ/mol and the calculation that correlates these orbitals gives 58.8 kJ/mol. Both orbitals belong to the formal core, lie well below the oxygen 2s levels in energy, and keep their atomic character in the molecule. None of this guarantees that their correlation energy cancels between the two structures. A formal core may be frozen when the correlation energy that freezing discards is the same in both structures, to within the accuracy required. That condition concerns a difference, and an orbital's label does not settle it.

**The molecule and the two treatments**

The MoO₃ monomer is one of the species in molybdenum oxide vapour, which serves as a precursor for molybdenum disulfide films. The reference structure is a threefold pyramid with Mo–O bonds of 1.71 Å, each at 70° to the axis. These are round values, not an optimized geometry. If α is the O–Mo–O angle, the distance between two oxygen atoms can be written in two ways:

2r sin(α/2) = √3 r sin 70°

The left side comes from the triangle formed with Mo, the right side from the equilateral triangle of oxygen atoms. Hence sin(α/2) = 0.814 and α ≈ 109°.

Flattening raises the polar angle to 90° at fixed bond length. An inversion path that keeps the threefold axis must pass through a planar structure, because the height of Mo above the oxygen plane changes sign continuously along it. The planar structure used here is one such structure, not an optimized saddle point.

An effective core potential replaces the 28 innermost electrons of Mo and leaves 14. With 8 from each oxygen there are 38 explicit electrons in 19 doubly occupied orbitals. The three oxygen 1s orbitals are frozen throughout. Of the other 16, four are Mo 4s and 4p, and twelve are valence orbitals. "Frozen" means that the four are also left uncorrelated; "full" means that all 16 are correlated. The basis is def2-TZVP on Mo and def2-SVP on O.

**The counter-example in numbers**

The MP2 correlation energy is a sum over pairs of occupied orbitals, as shown below. For the pyramid its parts are

core–core: −0.0952 Eh
core–valence: −0.1228 Eh
valence–valence: −0.9193 Eh

where "core" means Mo 4s and 4p. Freezing discards the first two parts. Their sum is called K:

K = −0.0952 − 0.1228 = −0.2180 Eh = −572 kJ/mol

This is far larger than any chemical accuracy target, but the same kind of energy is discarded in the planar structure. The error in the energy difference is the change of K:

δ = K(planar) − K(pyramid)

Its two parts are

δ = −1.39 + 6.77 = 5.38 kJ/mol

The first number is the core–core change and the second the core–valence change. K therefore cancels to about 0.9%:

5.38/572 = 0.0094

Good cancellation is still not sufficient. For an error below 1 kJ/mol, K would have to stay constant to 1/572, or 0.17%. Relative to the full MP2 energy change, the error is 5.38/58.82, about 9%.

Restricted Hartree–Fock, in which both spins share the same orbitals, places the planar structure 15.9 kJ/mol below the pyramid. The MP2 correction to it reverses the order whether or not the core is frozen:

frozen: −15.9 + 69.3 = 53.5 kJ/mol
full: −15.9 + 74.7 = 58.8 kJ/mol

The middle numbers are the correlation contributions, and the sums agree to rounding. An energy difference that depends so heavily on correlation calls for care about which electrons are correlated.

It also calls for care about the reference. In both the pyramid and the planar molecule the restricted solution is unstable: the energy falls when the two spins may have different orbitals. The Hartree–Fock order found above therefore belongs to the restricted reference and may change in an unrestricted calculation. All MP2 values in this text are built on that reference. They show what freezing does within restricted MP2, not how large the correction is in a more reliable method.

If 4s alone is frozen and 4p stays active, the error is −0.05 kJ/mol. In this basis the correction for flattening therefore requires the 4p electrons to be active, while 4s can be frozen at almost no cost. That small number is a sum over all pairs containing 4s, so it does not show that each of them is unchanged.

**A second change, and a warning about the basis**

Now keep the pyramid and lengthen one bond by 0.20 Å. This probes the weakening of a bond and is not a transition state. The restricted solution is unstable here too, and more strongly than in the pyramid. The energy rises by 41.9 kJ/mol with the core frozen and by 38.4 kJ/mol with it correlated. The correction is

δ = −3.44 kJ/mol

It consists of −8.50 from core–core pairs and +5.05 from core–valence pairs, apart from rounding. In this basis the corrections for flattening and stretching have opposite signs. The sign for the stretch does not survive a better description of oxygen: with def2-TZVP on all atoms δ becomes +0.5 kJ/mol, although the full energy change stays at 38.4 kJ/mol. The value −3.44 kJ/mol therefore belongs to the small oxygen basis and is not a property of the molecule. For the flattening, the same enlargement leaves δ at 5.4 kJ/mol, while the full energy change rises from 58.8 to 61.7 kJ/mol.

For the stretch, δ is what remains of two larger changes with opposite signs, −8.50 and +5.05 kJ/mol in the small oxygen basis. With def2-TZVP on oxygen the core–core part hardly moves (−8.2 kJ/mol) while the core–valence part rises to +8.7 kJ/mol, and this shift reverses the sign of δ.

The core–core part need not vanish even when the core orbitals keep their atomic character. A core–core pair energy contains the virtual orbitals into which the pair is excited, and those depend on the bonding and on the basis functions of all atoms.

**Why the label "core" is weak here**

In the free Mo atom, with configuration 4d⁵5s¹, the root-mean-square radii are

4s: 1.19 bohr
4p: 1.34 bohr
4d: 2.11 bohr
5s: 3.95 bohr

The 4d orbital is larger than 4p by a factor of 1.57, while 5s is larger than 4d by a factor of 1.87. By this measure 4d is closer in size to the formal core orbital 4p than to its valence partner 5s. The orbitals 4s, 4p and 4d have the same principal quantum number and occupy neighbouring regions of space.

Orbital energies suggest a clearer separation. In the pyramid the mean 4p energy is −2.10 Eh and the lowest level of oxygen 2s type lies at −1.25 Eh. The Mo weight of the frozen orbitals, measured by Mulliken population, is above 0.93 in every MoO₃ calculation reported here. The correct orbitals have thus been frozen, and they have not mixed strongly with the ligands. The error comes from their correlation and not from a wrong assignment.

**The general statement**

Take a closed-shell molecule with real canonical Hartree–Fock orbitals in a finite basis. Divide the correlated occupied orbitals into a core set C and a valence set V. In MP2, freezing C changes the energy difference between structures A and B by the change of the sum of all pair energies that contain at least one member of C:

ΔE_full − ΔE_frozen = K(B) − K(A) = δ

Freezing is safe to a tolerance τ, relative to full MP2 in the same basis, if and only if |δ| ≤ τ.

**Proof: the energy as a sum over pairs**

Let H₀ be the sum of the Fock operators and W = H − H₀. The energy through first order is the Hartree–Fock energy. The second-order term is

E₂ = Σₙ |⟨n|W|0⟩|² / (E₀ − Eₙ)

where n runs over the excited determinants. Single excitations drop out because the occupied–virtual elements of the Fock matrix vanish for Hartree–Fock orbitals. Triple and higher excitations drop out because W contains at most two-electron operators. Double excitations remain.

Let I, J be occupied and A, B virtual spin orbitals, with

(IA|JB) = ∫∫ I(1)A(1) (1/r₁₂) J(2)B(2) d1 d2

The matrix element of a double excitation is (IA|JB) − (IB|JA). Each determinant appears four times in a free sum over I, J, A, B, since I and J can be exchanged and so can A and B. Therefore

E₂ = ¼ Σ [(IA|JB) − (IB|JA)]² / D
D = ε_I + ε_J − ε_A − ε_B

Now sum over spin. For spatial orbitals i, j, a, b write V_ab = (ia|jb) and V_ba = (ib|ja). An integral vanishes unless the two orbitals of the same electron have equal spin. There are three groups of terms:

– Both electrons have the same spin. There are two such choices, and together they give 2(V_ab − V_ba)².
– The spins are opposite and the electron from i goes to a. Two choices give 2V_ab².
– The spins are opposite and the electron from i goes to b. Two choices give 2V_ba².

The sum is

2(V_ab − V_ba)² + 2V_ab² + 2V_ba² = 4V_ab² + 4V_ba² − 4V_ab V_ba

D does not change when a and b are exchanged, so under the sum over a and b the term V_ba² can be replaced by V_ab². This gives 8V_ab² − 4V_ab V_ba. The prefactor ¼ then leads to

E₂ = Σ_ij e_ij
e_ij = Σ_ab V_ab (2V_ab − V_ba) / D

with i and j running independently over the occupied orbitals.

**Proof: what freezing removes**

Exchanging i with j and a with b leaves the integral (ia|jb) unchanged, because the two electrons are equivalent. Hence e_ij = e_ji, and the double sum separates into

E₂ = E_VV + E_CV + E_CC

E_VV = Σ_(i,j in V) e_ij
E_CV = 2 Σ_(i in C, j in V) e_ij
E_CC = Σ_(i,j in C) e_ij

The factor 2 counts the two orders of a mixed pair. Freezing C forbids excitations out of C. The core electrons remain in the Hartree–Fock determinant, so the Hartree–Fock energy, the orbitals and the orbital energies are the same as before. Each e_ij depends on these quantities and on no other pair. The surviving pair energies are therefore unchanged, and

E_frozen = E_HF + E_VV
E_full = E_frozen + K, with K = E_CV + E_CC

Writing the last line for B and for A and subtracting gives ΔE_full − ΔE_frozen = K(B) − K(A), which is the statement.

The partition was tested on a triply charged Mo–N ion with a bond of 1.65 Å. The pair sum, computed with density-fitted integrals, gave an outer-core energy of −0.202439 Eh. Two separate MP2 calculations with unfitted integrals, one frozen and one full, differed by −0.202438 Eh.

**The sign of K and the sign of δ**

Every pair energy is negative or zero. To see this, separate e_ij into

e_ij = Σ_ab V_ab²/D + Σ_ab V_ab(V_ab − V_ba)/D

In the second sum, average each term with the one in which a and b are exchanged. The result is

½ Σ_ab (V_ab − V_ba)²/D

Both sums have non-negative numerators. D is negative when the virtual levels lie above the occupied ones, as they do here: the smallest gap is 0.35 Eh, so |D| is at least 0.70 Eh. Correlating the core therefore cannot raise the MP2 energy of either structure. It can move the difference in either direction, since δ is a difference of two negative numbers. In the small oxygen basis, flattening and stretching show both signs.

**Two limits**

The first limit concerns a compact core that lies very deep. Consider two 1s electrons at a nucleus of large charge Z, without relativity, in a basis that scales with the orbitals. To leading order all lengths scale as 1/Z. The repulsion integrals V then scale as Z and the orbital energies as Z², so

e ∝ V²/D ∝ Z²/Z² = constant

The correlation energy of such a pair does not disappear as the orbital becomes deeper. What makes freezing it a good approximation is that the pair is compact and hardly responds to bonding, so that its energy cancels in differences. Depth alone is not the reason.

The second limit concerns a reaction far from the metal. Let the core orbital i and a virtual orbital a lie on the metal, and let j and b lie on a fragment at distance R. Since i is orthogonal to a, the product i·a carries no net charge, and the same holds for j·b. The leading interaction of the two products is then between dipoles and falls as R⁻³. The pair energy contains its square:

e_ij ∝ R⁻⁶

Excitations that move an electron between the fragments need overlap and fall off faster, exponentially. The electric field of the remote fragment at the metal also vanishes as R grows, so the pairs within the metal fragment approach fixed values. A change confined to the remote fragment therefore gives δ → 0, and freezing the metal core becomes safe. A change of the metal's own coordination, as in MoO₃, has no such protection.

**What the error would do to a rate**

Suppose that a rate constant has the form k = A exp(−B/RT), with the same prefactor A in both treatments. Since B_full = B_frozen + δ,

k_frozen/k_full = exp(δ/RT)

At 1000 K, RT is 8.31 kJ/mol. The flattening correction gives exp(5.38/8.31) = 1.91, so a barrier with this error would yield a rate almost twice too large, relative to full MP2. A barrier with the stretching correction of the small oxygen basis would yield a factor of 0.66. For a fixed δ these factors move further from 1 as the temperature falls.

**How much the numbers can bear**

Adding a tight f function (exponent 3.0) and a g function (exponent 1.5) to Mo changes δ for flattening from 5.38 to 5.31 kJ/mol. The correction is thus not very sensitive to this enlargement on Mo. Nor is it sensitive to the use of def2-TZVP on oxygen, although that basis changed the sign of δ for the stretch. A fuller enlargement on Mo has a larger effect. With def2-QZVPP on Mo and def2-SVP on O, δ for flattening falls to 4.85 kJ/mol, the full energy change falls to 56.1 kJ/mol, and the error of freezing 4s alone becomes −0.2 kJ/mol. The value 5.4 kJ/mol is therefore uncertain by at least half a kJ/mol from the basis alone. Convergence of either value would have to be shown with still larger bases on both elements.

The geometry matters more than these added functions. Lengthening the three bonds of the planar molecule by 0.02 Å, with the pyramid held fixed, lowers the full energy change from 58.8 to 50.9 kJ/mol and δ from 5.4 to 4.2 kJ/mol. The planar structure is therefore not relaxed. The pyramid was not optimized either, and relaxing it would lower its energy too, so the height of a relaxed barrier cannot be read from these numbers.

The total also depends on the correlation method. Spin-component-scaled MP2 multiplies the opposite-spin part by 6/5 and the same-spin part by 1/3. It gives 47.2 kJ/mol for flattening, 11.6 below ordinary MP2, with δ = 4.3 kJ/mol. For the stretch it gives δ = −2.5 kJ/mol. The spread indicates sensitivity and does not bound the error. MP2 is a weak method for multiple metal–oxygen bonds, and correlating 4s and 4p does not turn 58.8 kJ/mol into a reliable barrier. Within these variations of the flattening the outer-core correction stays between 4 and 5.5 kJ/mol. All of them use the unstable restricted reference and structures that were not relaxed, so this range does not extend to other methods or to relaxed geometries.

Nuclear motion can be sized with a double well along the height x of Mo above the oxygen plane:

U(x) = U₀ (1 − x²/x₀²)²

Here U₀ is the full MP2 height and x₀ = 1.71 cos 70° = 0.58 Å. The model takes the reference pyramid as the minimum and the planar structure as the top, which was not checked, so its results illustrate orders of magnitude and do not describe the real molecule. Differentiating twice gives

U″(x) = U₀ (12x²/x₀⁴ − 4/x₀²)

so the curvature is 8U₀/x₀² in the well and −4U₀/x₀² at the top. With the reduced mass of Mo against three oxygen atoms, which neglects the sideways motion of the oxygen atoms, the zero-point energy of this mode in the well is about 2 kJ/mol. The Wigner tunnelling factor at 1000 K is 1.005. Tunnelling is negligible in this model, while the zero-point energy is smaller than δ but not negligible beside it. The other vibrations were not treated, nor was spin–orbit coupling.

In a real growth reactor, 1000 K is a rough but reasonable temperature for oxide vapour. The vapour consists largely of rings such as Mo₃O₉, however, and inversion of the monomer is not a growth step. The assumption that fails first is therefore the isolated monomer. In the rings each Mo atom has different neighbours, and δ would have to be computed again; its size there cannot be inferred from the present values. The rate factors describe the consequence of an energy error and do not predict a deposition rate.

**Using the criterion**

For a reaction that changes the coordination or bonding of a 4d metal, the direct check is to compute the energy difference twice at the same geometries, once with the outer s and p orbitals frozen and once with them active. The basis must contain functions able to correlate them; otherwise a small δ may reflect missing functions and not cancellation. The basis on the neighbouring atoms must be enlarged as well, because a large δ can also come from an incomplete basis, as the stretch shows. If |δ| exceeds the tolerance, these orbitals should stay active. Where an effective core potential has already removed the inner electrons, the 4s and 4p orbitals are what remains of the metal's formal core, and a rule that freezes every formal core orbital removes them too.

In coupled-cluster theory the check is the same but the partition is not. There the amplitude of one pair enters the equations for the others, so freezing C also changes the valence pairs. The difference between the full and frozen results still measures the error, but it is no longer the sum of the deleted pair energies alone.

The numerical output below gives the values to more digits. It does not contain the stability test of the restricted solutions or the calculations with def2-TZVP on oxygen and def2-QZVPP on molybdenum.

Values computed for the example and the checks

```
Mo atom rms radii 4s, 4p: 1.191, 1.340 bohr
Mo atom rms radii 4d, 5s: 2.105, 3.946 bohr
Mo-N ion outer-core energy, pair sum: -0.202439 Eh
Mo-N ion outer-core energy, direct: -0.202438 Eh
Mo-O bond length: 1.71 angstrom
Pyramid polar angle: 70.0 deg
Single-bond stretch: 0.20 angstrom
Pyramid orbital energies 4s, mean 4p: -3.249, -2.097 Eh
Pyramid lowest O 2s-type orbital energy: -1.249 Eh
Pyramid Mo weight in 4s, mean 4p: 0.991, 0.961 (no unit)
Pyramid core-core energy: -0.095245 Eh
Pyramid core-valence energy: -0.122790 Eh
Pyramid valence-valence energy: -0.919272 Eh
Pyramid total outer-core energy K: -572.45 kJ/mol
Flattening energy change, HF: -15.89 kJ/mol
Flattening energy change, frozen MP2: 53.45 kJ/mol
Flattening energy change, full MP2: 58.82 kJ/mol
Flattening delta: 5.38 kJ/mol = 55.7 meV
Flattening delta, core-core part: -1.39 kJ/mol
Flattening delta, core-valence part: 6.77 kJ/mol
Flattening delta if only 4s is frozen: -0.05 kJ/mol
Flattening rate ratio frozen/full at 1000 K: 1.909 (no unit)
Flattening, SCS-MP2, full energy change: 47.24 kJ/mol
Flattening, SCS-MP2, delta: 4.33 kJ/mol
Stretch energy change, HF: 124.56 kJ/mol
Stretch energy change, frozen MP2: 41.85 kJ/mol
Stretch energy change, full MP2: 38.40 kJ/mol
Stretch delta: -3.44 kJ/mol = -35.7 meV
Stretch delta, core-core part: -8.50 kJ/mol
Stretch delta, core-valence part: 5.05 kJ/mol
Stretch delta if only 4s is frozen: -0.30 kJ/mol
Stretch rate ratio frozen/full at 1000 K: 0.661 (no unit)
Stretch, SCS-MP2, full energy change: 41.12 kJ/mol
Stretch, SCS-MP2, delta: -2.51 kJ/mol
Flattening, tight basis, full energy change: 58.73 kJ/mol
Flattening, tight basis, delta: 5.31 kJ/mol
Planar bond lengthening: 0.02 angstrom
Lengthened planar, full energy change: 50.87 kJ/mol
Lengthened planar, delta: 4.19 kJ/mol
Smallest Mo weight, all structures: 0.946 (no unit)
Smallest HF orbital gap: 0.350 Eh
Inversion zero-point energy estimate: 2.08 kJ/mol
Inversion Wigner tunnelling factor: 1.0052 (no unit)
```
